# Dislocation-Free Surface Zone of an Equilibrated Linearly Graded Film

**Q:** You say that a graded film at equilibrium keeps its dislocations away from the surface. But the misfit is largest at the surface. Should the lines not gather there?

**A:** A line relaxes the material between itself and the surface, so one just under the surface costs energy and relaxes almost nothing. To weigh the two effects, take a film of thickness $h$ on a thick substrate, with height $z$ measured from the film's base. Let the misfit be
$$f(z)=gz,\qquad g>0 .$$
I count strain as positive in the sense imposed by the misfit, so compression and tension are treated alike.

Two equal crossed arrays of misfit dislocations, parallel to the surface, may lie at any height. Each line has an in-plane edge component $p$, perpendicular to the line, which relieves misfit. The other Burgers components are assumed to average out. Let $\rho(z)$ be the number of lines of one array per unit area of the vertical cross-section that they pierce.

**Q:** Why does a line relax only what lies above it? Its stress field extends in all directions.

**A:** The local field does, but the lateral average does not. Follow a horizontal path of length $S$ through the film. The thick substrate fixes the mean total length of that path. A line below the path ends a lattice half-plane, extra or missing, that crosses the path, so the elastic stretch needed falls by $p$. A line above the path changes no plane count on it. The mean elastic strain is therefore
$$\varepsilon(z)=gz-P(z),\qquad P(z)=p\int_0^z\rho(z')\,dz' .$$

The free surface does not spoil this. As a test, the stress of an edge dislocation at depth $c$, in a half-space with a traction-free surface, was integrated laterally and from the surface down to depths $0.4c$ and $2.5c$. With both arrays counted, the force per unit Burgers component was $M$ times the smaller of the two depths, to within one part in $10^5$. Here $M$ is the biaxial modulus. This agrees with a mean stress that is constant above the line and zero below it.

**Q:** What is the energy, and where do the local fields go?

**A:** Take uniform isotropic elasticity and a flat surface. The mean in-plane stress $\sigma$ is equal in both directions and the mean normal stress is zero. With Young's modulus $Y=2\mu(1+\nu)$, Hooke's law gives
$$\varepsilon=\frac{\sigma-\nu\sigma}{Y}\quad\Rightarrow\quad \sigma=M\varepsilon,\qquad M=\frac{2\mu(1+\nu)}{1-\nu}.$$
The energy density is $\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2$.

The fluctuating strain has zero lateral average, so its cross term with the mean strain vanishes. Its own energy and the core energy are assigned to the lines, as an energy $E$ per unit length. For now $E$ is constant. That is an approximation, because the local field depends on the depth and the neighbours of a line.

Under a surface patch of side $S$, one array has $\rho S\,dz$ lines of length $S$ in a layer $dz$. That is a length $\rho\,dz$ per unit surface area, and there are two arrays. Hence
$$U=M\int_0^h\varepsilon^2\,dz+2E\int_0^h\rho\,dz,\qquad \rho\ge0 .$$
Equilibrium here means the minimum of $U$, with lines free to form and move. The energy of threading arms is left out.

**Q:** With $\rho\ge0$ you cannot just set a derivative to zero. What is the condition?

**A:** Change $\rho$ by $\delta\rho$ in both arrays. Then $\delta P(z)=p\int_0^z\delta\rho\,dz'$ and $\delta\varepsilon=-\delta P$. Without dropping any term,
$$\Delta U=-2M\int_0^h\varepsilon\,\delta P\,dz+M\int_0^h(\delta P)^2dz+2E\int_0^h\delta\rho\,dz .$$
Exchange the order of integration in the first term. A change at $z'$ contributes to $\delta P$ at every $z>z'$, so
$$\int_0^h\varepsilon\,\delta P\,dz=p\int_0^h\delta\rho(z')\left[\int_{z'}^h\varepsilon\,dz\right]dz' .$$
It follows that
$$\Delta U=2\int_0^hG\,\delta\rho\,dz+M\int_0^h(\delta P)^2dz,$$
$$G(z)=E-Mp\int_z^h\varepsilon(z')\,dz' .$$
$G(z)$ is the net cost per unit length of adding a line at height $z$: its own energy minus the elastic energy it releases.

Suppose that $G\ge0$ everywhere and $G=0$ wherever there are lines. For any other allowed density $\tilde\rho$,
$$\int G(\tilde\rho-\rho)\,dz=\int G\tilde\rho\,dz\ge0 ,$$
so $\Delta U\ge0$. The state is a global minimum. It is also unique, because $\Delta U=0$ requires $\delta P=0$. Concentrated rows are covered by the same argument, with sums in place of integrals.

**Q:** Then find a state that meets the condition.

**A:** Where lines fill an interval, $G=0$ throughout it, so its derivative vanishes too:
$$G'(z)=Mp\,\varepsilon(z)=0 .$$
The sign is positive because raising the lower limit removes a piece of the integral. Thus $\varepsilon=0$ there, $P=gz$, and
$$\rho=\frac{g}{p}.$$

At the surface the integral is empty and $G(h)=E>0$, so lines cannot reach it. Let them stop at $z=h-w$, and let $u=z-(h-w)$ be the height above that edge. No lines lie above it, so $P$ stays at $g(h-w)$ and
$$\varepsilon=gz-g(h-w)=gu,\qquad 0\le u\le w .$$
The condition $G=0$ at the edge reads
$$E=Mp\int_0^w gu\,du=\tfrac12Mpgw^2,$$
which gives
$$w=\sqrt{\frac{2E}{Mpg}} .$$
At fixed $E$, $M$ and $p$, the width varies as $g^{-1/2}$.

One power of $w$ comes from the thickness of the layer that the last line could relax, the other from the strain that has built up in it. The energy released, $\tfrac12Mpgw^2$, must pay for the line.

**Q:** You have balanced the last line. Might another line inside the zone still lower the energy?

**A:** Inside the zone,
$$G=E-\tfrac12Mpg(w^2-u^2)=E\frac{u^2}{w^2}\ge0 ,$$
where the last step uses $E=\tfrac12Mpgw^2$. Below the edge the strain vanishes, so $G$ keeps its edge value, zero. Both parts of the condition hold and the state is the global minimum. Lines of opposite sign would cost $E+Mp\int_z^h\varepsilon\,dz'$, which is positive here, so they do not enter either.

**Q:** And if the film is thinner than $w$?

**A:** Then it has no lines. In a coherent film $\varepsilon=gz$, and
$$G(z)=E-\tfrac12Mpg(h^2-z^2).$$
This is smallest at the base, where $G(0)=E-\tfrac12Mpgh^2$. It is non-negative if $h\le w$. The width $w$ is therefore also the critical thickness of the graded film in this model. As the film grows past it, the first lines enter at the base, and the zone then moves up with the surface at constant width.

**Q:** Real films often start with a jump in composition. Does a mismatch at the base change the zone?

**A:** Not if the jump $f_0$ has the same sign as the gradient and $h\ge w$. Put a row at the base with $f_0/p$ lines per unit length in each array. It cancels $f_0$ throughout the film and leaves the previous strain. $G$ is unchanged, and since $G(0)=0$ the row is allowed. The jump adds lines at the interface and leaves $w$ as it was.

**Q:** Give me numbers.

**A:** I take round model parameters: $\mu=60$ GPa, $\nu=0.25$, $b=0.39$ nm for the full Burgers vector, $p=b/2=0.195$ nm, $E=40$ eV/nm, $h=2000$ nm and $g=4\times10^{-6}$ nm$^{-1}$. The misfit at the top is $gh=0.8\%$. The modulus is
$$M=\frac{2(60)(1.25)}{0.75}=200\ \text{GPa}=1248.3\ \text{eV/nm}^3 .$$
Therefore
$$w=\sqrt{\frac{2(40)}{(1248.3)(0.195)(4\times10^{-6})}}\ \text{nm}\approx287\ \text{nm},$$
or about $0.29$ micrometre. The lines end about 1713 nm above the base.

The strain at the surface is
$$gw=\sqrt{\frac{2Eg}{Mp}}\approx0.115\%,$$
and the stress $Mgw$ is about 229 MPa. A gentler grade widens the zone but lowers its surface strain, as $g^{1/2}$. To halve that strain at fixed $E$, $M$ and $p$, the gradient must fall fourfold. If the top misfit is also held fixed, the film must be four times thicker.

**Q:** How much energy does the film save?

**A:** The zone stores $M\int_0^w g^2u^2du=Mg^2w^3/3$. The lines have density $g/p$ over a height $h-w$, in two arrays. So
$$U_{\min}=\frac{Mg^2w^3}{3}+\frac{2Eg(h-w)}{p}.$$
The two terms are about 0.16 and 2.81 eV/nm$^2$, and their sum is 2.97 eV/nm$^2$. A coherent film of the same thickness would store $Mg^2h^3/3=53.3$ eV/nm$^2$. Most of the equilibrium energy is in the lines.

**Q:** All this rests on one guessed form of the solution. Was it tested without the guess?

**A:** Yes. The film was divided into cells of 0.5 nm, and $U$ was minimized over all $P$ that start at or above zero and never decrease. No zone was put in. The minimum has a line-free layer of 286.5 nm, against 286.6 nm from the formula, and its energy agrees with $U_{\min}$ to the digits printed.

With $h$, $E$, $M$ and $p$ fixed, gradients of 1, 2, 4, 8 and 16 in units of $10^{-6}$ nm$^{-1}$ gave widths of 573.5, 405.5, 286.5, 202.5 and 143.5 nm. The fitted exponent is $-0.4999$. A film of thickness $0.98w$ stayed coherent and one of $1.02w$ did not. With a base mismatch of $0.2\%$ the width was again 286.5 nm. The full values are in the numerical output.

**Q:** The energy of a dislocation grows with the logarithm of its distance from the surface. Does that not destroy the square root?

**A:** It changes the exponent a little. First the size of the logarithm. In an infinite isotropic solid, a screw component $b_s$ has shear strain $b_s/(2\pi r)$ and energy
$$\int\frac{\mu}{2}\left(\frac{b_s}{2\pi r}\right)^2 2\pi r\,dr=\frac{\mu b_s^2}{4\pi}\int\frac{dr}{r}.$$
For an edge component $b_e$, the stress on the cut plane is $\mu b_e/[2\pi(1-\nu)r]$. Half its work through $b_e$ gives the same form with $\mu b_e^2/[4\pi(1-\nu)]$. I take the Burgers vector at $60^\circ$ to the line, so $b_s^2=b^2/4$ and $b_e^2=3b^2/4$. The sum of the prefactors is
$$K=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}=5.67\ \text{eV/nm}.$$
The surface cuts off the field at a distance of the order of the depth $s=h-z$. I therefore use
$$E(s)=K\ln\frac{\alpha s}{b},\qquad \alpha=4,$$
for $s\ge b$, where $\alpha$ is a chosen core factor.

The energy $U$ is still quadratic in $P$ and linear in $\rho$, so the same minimum condition holds with $E(h-z)$ in $G$. Since $ds/dz=-1$, its derivative is
$$G'=-\frac{K}{s}+Mp\,\varepsilon .$$
Where lines are present this vanishes, and a small strain remains:
$$\varepsilon=\frac{K}{Mps}.$$
It exists because a line can lower its own energy by moving up, and the residual stress must hold it down. In the middle of the example film the formula gives about $0.002\%$. This value assumes that each line feels the surface as if it were alone. In an evenly spaced row, the neighbours screen this extra pull, by an amount that depends on the signs of the other Burgers components. If all lines have the same Burgers vector, less than 1% of the pull remains at a depth equal to the spacing. If the screw and out-of-plane components alternate in sign, about a quarter remains at that depth and less than 1% at twice the spacing. If those signs are random, only the in-plane part is screened and about three quarters remains on average. The mid-film strain therefore belongs to the isolated-line energy used here and should not be expected in a regular array with an ordered pattern of signs.

**Q:** What is the new width?

**A:** The strain must be continuous at the edge. A concentrated row there would lower the strain just above it, making $G'$ negative and then $G$ negative. So in the zone
$$\varepsilon=\frac{K}{Mpw}+gu .$$
Setting $G=0$ at the edge, where $s=w$, gives
$$K\ln\frac{\alpha w}{b}=Mp\int_0^w\varepsilon\,du=K+\tfrac12Mpgw^2,$$
$$\tfrac12Mpgw^2=KL,\qquad L=\ln\frac{\alpha w}{b}-1 .$$

The other signs need checking. In the zone,
$$\frac{d^2G}{du^2}=Mpg-\frac{K}{s^2}=K\left(\frac{2L}{w^2}-\frac1{s^2}\right).$$
For $L>1/2$, $G$ starts from zero with zero slope and curves upward; nearer the surface it curves downward. It can then become negative only if it is negative at the last allowed depth, $s=b$. There the line costs $K\ln\alpha$, while the energy released is at most $Kb(2L+1)/w$, which is far smaller since $b\ll w$. So $G\ge0$.

Below the edge, $\rho=[g-K/(Mps^2)]/p$, which is positive because $s\ge w$ and $L>1/2$. Close to the base, however, the misfit $gz$ is smaller than the residual strain that lines would need. A second line-free layer appears there, up to the height where $gz=K/[Mp(h-z)]$. In the example it is 2.9 nm thick, far less than the distance between lines, so it belongs to the smeared model and should not be looked for in a film. The same layer changes the onset of relaxation. With the logarithmic energy the first lines enter at height $w/(2L)$, about 20 nm, rather than at the base. The critical thickness is then $w+w/(2L)\approx305$ nm, no longer equal to $w$.

**Q:** So what happens to the exponent?

**A:** Take logarithms of $w^2g\propto L$ and differentiate, with $M$, $p$, $K$, $\alpha$ and $b$ fixed. Since $dL=d\ln w$,
$$2\,d\ln w+d\ln g=\frac{d\ln w}{L}\quad\Rightarrow\quad \frac{d\ln w}{d\ln g}=-\frac{1}{2-1/L}.$$
Here $L\approx7.0$ and the local exponent is $-0.539$. Direct minimization at $g/2$ and $2g$ gave the same value within the resolution of the 0.5 nm cells, about $\pm0.001$ in the exponent. The exponent tends to $-1/2$ as $L$ grows, and equals it when the line energy is constant.

The width itself is 285 nm, close to the earlier 287 nm. The reason is visible in the formula: $KL$ takes the place of $E$. The line energy at the edge is 45.2 eV/nm, and subtracting $K$ leaves about 39.6 eV/nm, near the chosen 40. The close agreement therefore reflects the value chosen for $E$; a constant far from $KL$ would not give it.

**Q:** You have smeared discrete lines into a density. How far apart are they?

**A:** That is the weakest point of the model. One array has $g/p$ lines per unit area, so the mean spacing is $\ell=\sqrt{p/g}\approx221$ nm. The ratio
$$\frac{w}{\ell}=\sqrt{\frac{2E}{Mpg}\,\frac gp}=\sqrt{\frac{2E}{Mp^2}}\approx1.3$$
does not contain $g$. A gentler grade does not make the smearing better at fixed $E$. The edge of the zone is blurred on the scale of its own width, and the prefactor is an estimate.

Neighbours may also cut off the local field of a line before the surface does. With $\alpha=4$, the logarithm above corresponds to a core radius $b/2$ and an outer radius $2s$. If the outer radius is $\ell/2$ instead, the line energy is $K\ln(\ell/b)=35.9$ eV/nm and the width is 272 nm, about 5% below the constant-energy value. This compares two cutoffs; it does not calculate the discrete arrangement. Edge components of one sign also tend to line up in vertical walls. The lateral average of the strain keeps its form, but the energy per line then depends on the arrangement, and I have no number for that case.

**Q:** How does this compare with a real graded buffer?

**A:** The parameters lie in the rough regime of silicon–germanium buffers on silicon. The full mismatch between the two elements is roughly 4%, so a gradient of $0.4\%$ per micrometre means about 10% germanium per micrometre. The round modulus is on the high side. For (001) growth the biaxial modulus is about 180 GPa in silicon and about 173 GPa at 20% germanium, and at fixed $E$ the lower value would widen the zone to about 308 nm. Real films most clearly break the assumption of equilibrium: lines must nucleate and glide, and they can block one another. For a simple measure, suppose that a line enters only when the energy released exceeds its cost by a fixed resistance $R$ per unit length. During slow growth, $E+R$ then replaces $E$ in the edge condition. With $R=E$ the width grows by $\sqrt2$, to about 405 nm. The actual resistance depends on growth conditions and need not be constant.

**Q:** And composition and temperature?

**A:** Suppose the modulus falls as $M(1-5f)$, a rough allowance for softening. The relaxed part still has zero strain, and the edge condition becomes
$$p\int_0^w M[1-5g(h-s)]\,g(w-s)\,ds=E .$$
With $E$ held fixed, its solution is 292 nm, 2% wider. The line energy is itself proportional to the elastic constants, however, so if it softens in the same ratio, most of this change cancels.

At a growth temperature of 1000 K, $k_BT=0.086$ eV, while a line segment of length $b$ costs 15.6 eV. An entropy of order $k_B$ per such segment would lower the line energy by about 0.6%, and the width by half that fraction.

Cooling matters more for the strain. With a rough expansion difference of $5\times10^{-7}$ K$^{-1}$ and a drop of 700 K, it adds or removes $0.035\%$, about 30% of the surface strain $gw$. For about 20% germanium on silicon the difference is nearer $7\times10^{-7}$ K$^{-1}$, which gives about $0.05\%$, or roughly 40% of $gw$. The film contracts more than the substrate, so its compression is reduced. If the lines are frozen during cooling, the width of the zone stays as it was at growth. A surface strain measured at room temperature must therefore be corrected for cooling before it is compared with $gw$.

## Table of computed values

```
Shear modulus: 60.0 GPa
Poisson ratio: 0.25 (dimensionless)
Biaxial modulus M: 200.0 GPa
Biaxial modulus M: 1248.3 eV/nm^3
Burgers vector length b: 0.390 nm
In-plane edge component p: 0.195 nm
Constant line energy E: 40.0 eV/nm
Misfit gradient g: 4.00e-06 1/nm
Film thickness h: 2000.0 nm
Misfit at film top: 0.800 percent
Grid step: 0.50 nm
Zone width, formula: 286.64 nm
Zone width, minimization: 286.50 nm
Zone width, formula: 0.2866 micrometre
Height of zone edge: 1713.36 nm
Surface strain g*w: 0.1147 percent
Surface stress M*g*w: 229.3 MPa
Line density per array: 2.0513e-05 1/nm^2
Equilibrium energy, formula: 2.9685 eV/nm^2
Equilibrium energy, minimization: 2.9685 eV/nm^2
Fully coherent energy: 53.261 eV/nm^2
Minimized width at g=1.0e-06 1/nm: 573.5 nm
Minimized width at g=2.0e-06 1/nm: 405.5 nm
Minimized width at g=4.0e-06 1/nm: 286.5 nm
Minimized width at g=8.0e-06 1/nm: 202.5 nm
Minimized width at g=1.6e-05 1/nm: 143.5 nm
Fitted exponent, constant E: -0.4999 (dimensionless)
Base mismatch in extra test: 0.20 percent
Width with base mismatch: 286.50 nm
Log energy prefactor K: 5.666 eV/nm
Log core factor alpha: 4.0 (dimensionless)
Log line energy at zone edge: 45.22 eV/nm
Log model width, formula: 285.03 nm
Log model width, minimization: 285.00 nm
Log model exponent, formula: -0.5386 (none)
Log model exponent, minimization: -0.5385 (none)
Log model base zone: 2.91 nm
Log model mid-film strain: 0.00233 percent
Mean line spacing in one array: 220.8 nm
Width divided by spacing: 1.298 (dimensionless)
Line energy with spacing cutoff: 35.92 eV/nm
Width with spacing cutoff: 271.61 nm
Modulus loss per unit misfit: 5.0 (dimensionless)
Width with softening modulus: 292.26 nm
Growth temperature: 1000 K
Thermal energy: 0.0862 eV
Line energy over length b: 15.60 eV
Thermal expansion difference: 5.0e-07 1/K
Cooling interval: 700 K
Cooling strain size: 0.0350 percent
Cooling/surface strain: 0.305 (none)
```
